# Hard-wall film and bulk density of states compared step by step: a program that tests the result

```python
"""Density of states (DOS) of a hard-wall film against the bulk band.

Result under test: for one parabolic band, the film DOS per area divided by
the thickness L never exceeds the bulk DOS per volume, and equals it just
above every subband edge E_n = pi^2 n^2 / (2 m L^2).
Atomic units inside: m = mass in electron masses, energies in hartree,
lengths in bohr. Both spins are counted. Energy zero = bulk band edge.
DOS values are found by counting plane waves in large periodic boxes, and
subband edges by diagonalizing a finite-difference Hamiltonian.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
PI = np.pi

# Rough typical values for a GaAs channel between AlGaAs barriers
mass = 0.067
thickness_nm = 20.0
barrier_ev = 0.3
alpha_per_ev = 0.6
satellite_ev = 0.29
permittivity = 13.0
mobility_cm2 = 8000.0
sheet_cm2 = 1e11
# Rough silicon masses for the many-valley case
m_long, m_trans = 0.92, 0.19

L = thickness_nm / BOHR_NM


def well_levels(m, count, cells, barrier=None):
    """Lowest levels of a well of width L; barrier=None means hard walls."""
    h = L / cells
    if barrier is None:
        potential = np.zeros(cells - 1)
    else:
        pad = int(0.8 * cells)
        potential = np.full(cells + 2 * pad, barrier)
        potential[pad:pad + cells] = 0.0
    diagonal = 1 / (m * h**2) + potential
    off = np.full(len(potential) - 1, -0.5 / (m * h**2))
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, count - 1))


def count_plane(energy, mx, my, side):
    """Plane waves of a periodic square with energy up to the given one."""
    if energy <= 0:
        return 0.0
    s = side / (2 * PI)
    imax = int(np.sqrt(2 * mx * energy) * s)
    i = np.arange(-imax, imax + 1, dtype=float)
    rest = np.maximum(2 * energy * s**2 - i**2 / mx, 0)
    return np.sum(2 * np.floor(np.sqrt(my * rest)) + 1)


def count_bulk(energy, mx, my, mz, side):
    """Plane waves of a periodic cube with energy up to the given one."""
    s = side / (2 * PI)
    imax = int(np.sqrt(2 * mx * energy) * s)
    jmax = int(np.sqrt(2 * my * energy) * s)
    i = np.arange(-imax, imax + 1, dtype=float)[:, None]
    j = np.arange(-jmax, jmax + 1, dtype=float)[None, :]
    rest = 2 * energy * s**2 - i**2 / mx - j**2 / my
    rest = rest[rest >= 0]
    return np.sum(2 * np.floor(np.sqrt(mz * rest)) + 1)


def film_dos_counted(low, high, levels, mx, my):
    """Mean film DOS divided by L in an energy window, by counting."""
    side = 4000 * L
    states = sum(count_plane(high - e, mx, my, side)
                 - count_plane(low - e, mx, my, side) for e in levels)
    return 2 * states / (side**2 * L * (high - low))


def bulk_dos_counted(energy, mx, my, mz):
    """Bulk DOS from a count in a window centred on the energy."""
    mean_mass = (mx * my * mz) ** (1 / 3)
    side = 2 * PI * 250 / np.sqrt(2 * mean_mass * energy)
    low, high = 0.95 * energy, 1.05 * energy
    states = (count_bulk(high, mx, my, mz, side)
              - count_bulk(low, mx, my, mz, side))
    return 2 * states / (side**3 * (high - low))


def bulk_dos(energy):
    return mass * np.sqrt(2 * mass * energy) / PI**2


# Subband edges: diagonalization against the standing-wave formula
edges = well_levels(mass, 6, 2000)
coarse = well_levels(mass, 6, 1000)
n_all = np.arange(1, 7)
edge_formula = PI**2 * n_all**2 / (2 * mass * L**2)
assert np.allclose(edges, edge_formula, rtol=3e-5)
E1 = edge_formula[0]
step = mass / (PI * L)

# Contact above each edge, and the full-step gap below it, by counting
window = 0.05 * E1
above, below, bulk_counted = [], [], []
for n in range(1, 5):
    e = edges[n - 1]
    above.append(film_dos_counted(e, e + window, edges, mass, mass))
    below.append(film_dos_counted(e - window, e, edges, mass, mass))
    bulk_counted.append(bulk_dos_counted(e, mass, mass, mass))
    assert abs(above[-1] / bulk_counted[-1] - 1) < 4e-3
    assert abs(below[-1] / bulk_counted[-1] - (n - 1) / n) < 4e-3
    assert abs(above[-1] / (n * step) - 1) < 4e-3
    assert abs(bulk_counted[-1] / bulk_dos(e) - 1) < 2e-3

# The film never exceeds the bulk: same-window averages at many energies
for e in np.linspace(0.5, 24.0, 95) * E1:
    film = film_dos_counted(e, e + window, edges, mass, mass)
    bulk = quad(bulk_dos, e, e + window)[0] / window
    assert film <= bulk * (1 + 4e-3)

# Silicon (001) film: each valley type touches its own bulk curve,
# but the sum over valleys does not at the lowest edge
lev_a = well_levels(m_long, 3, 2000)
lev_b = well_levels(m_trans, 3, 2000)
for levels, mx, my, mz in ((lev_a, m_trans, m_trans, m_long),
                           (lev_b, m_trans, m_long, m_trans)):
    e = levels[0]
    own = film_dos_counted(e, 1.05 * e, levels, mx, my)
    assert abs(own / bulk_dos_counted(e, mx, my, mz) - 1) < 5e-3
e = lev_a[0]
film_si = (2 * film_dos_counted(e, 1.05 * e, lev_a, m_trans, m_trans)
           + 4 * film_dos_counted(e, 1.05 * e, lev_b, m_trans, m_long))
bulk_si = (2 * bulk_dos_counted(e, m_trans, m_trans, m_long)
           + 4 * bulk_dos_counted(e, m_trans, m_long, m_trans))
ratio_si = film_si / bulk_si
assert abs(ratio_si - 1 / 3) < 3e-3

# Nonparabolic band E(1 + alpha E) = k^2/(2m), same standing waves
alpha = alpha_per_ev * HARTREE


def k_squared(energy):
    return 2 * mass * energy * (1 + alpha * energy)


def film_number(energy):
    kn2 = (n_all * PI / L) ** 2
    return np.sum(np.maximum(k_squared(energy) - kn2, 0)) / (2 * PI * L)


def bulk_number(energy):
    return k_squared(energy) ** 1.5 / (3 * PI**2)


np_edges, np_factor = [], []
for n in range(1, 5):
    kn2 = (n * PI / L) ** 2
    e = brentq(lambda x: k_squared(x) - kn2, 0, 2 * edge_formula[n - 1],
               xtol=1e-15)
    d = 1e-4 * E1
    film = (film_number(e + 2 * d) - film_number(e + d)) / d
    bulk = (bulk_number(e + d) - bulk_number(e - d)) / (2 * d)
    assert abs(film / bulk - 1) < 1e-3
    np_edges.append(e)
    np_factor.append(film / (n * step))

# Finite barriers, same mass everywhere: phase condition against a grid
V0 = barrier_ev / HARTREE
k0 = np.sqrt(2 * mass * V0)
finite_grid = well_levels(mass, 4, 1000, V0)
finite_edges, overshoot, repaired = [], [], []
for n in range(1, 5):
    k = brentq(lambda q: q * L + 2 * np.arcsin(q / k0) - n * PI, 0, k0)
    e = k**2 / (2 * mass)
    assert abs(finite_grid[n - 1] / e - 1) < 1e-3
    finite_edges.append(e)
    overshoot.append(n * step / bulk_dos(e))
    repaired.append(n * mass / (PI * (L + 2 / k0)) / bulk_dos(e))
assert min(overshoot) > 1.05
assert max(abs(r - 1) for r in repaired) < 0.5 * (min(overshoot) - 1)

# Thermal average with the weight -df/dE, chemical potential on tread 2
thermal = []
for temperature in (4.0, 77.0, 300.0):
    kt = const.k * temperature / const.e / HARTREE
    top = edge_formula[2] + 30 * kt
    de = top / 40000
    grid = (np.arange(40000) + 0.5) * de
    stairs = step * np.floor(np.sqrt(grid / E1))
    smooth = bulk_dos(grid)
    potentials = np.linspace(edge_formula[1], edge_formula[2], 201)
    ratios = []
    for mu in potentials:
        x = np.clip((grid - mu) / kt, -600, 600)
        weight = 1 / np.cosh(x / 2) ** 2
        ratios.append(np.sum(stairs * weight) / np.sum(smooth * weight))
    best = int(np.argmax(ratios))
    assert ratios[best] < 1
    thermal.append((temperature, ratios[best], potentials[best] * HARTREE))
assert thermal[0][1] > thermal[1][1] > thermal[2][1]

# Collision broadening hbar/tau and band bending from lowest-subband charge
tau = mobility_cm2 * 1e-4 * mass * const.m_e / const.e
broadening_ev = const.hbar / tau / const.e
length_m = thickness_nm * 1e-9
moment = quad(lambda u: (length_m / 2 - u) * 2 / length_m
              * np.cos(PI * u / length_m) ** 2, 0, length_m / 2)[0]
bending_ev = (const.e * sheet_cm2 * 1e4 * moment
              / (permittivity * const.epsilon_0))
assert edge_formula[3] * HARTREE < min(satellite_ev, barrier_ev)

to_nm3 = 1 / (HARTREE * BOHR_NM**3)
print(f"mass: {mass} electron masses")
print(f"thickness: {thickness_nm} nm")
print(f"step height m/(pi L): {step * to_nm3:.5f} /eV/nm^3")
print(f"same step height: {step * to_nm3 * 1e-3:.3e} /eV/angstrom^3")
print(f"grid-halving shift of E4: {(edges[3]-coarse[3])*HARTREE:.1e} eV")
print("n, edge (eV), film below, film above, bulk (/eV/nm^3):")
for n in range(1, 5):
    e = edge_formula[n - 1]
    print(f" {n} {e*HARTREE:.4f} {(n-1)*step*to_nm3:.5f}"
          f" {n*step*to_nm3:.5f} {bulk_dos(e)*to_nm3:.5f}")
print("n, counted film/bulk just below and just above edge:")
for n in range(1, 5):
    b = bulk_counted[n - 1]
    print(f" {n} {below[n-1]/b:.4f} {above[n-1]/b:.4f}")
probe = 0.1 / HARTREE
x_probe = np.sqrt(probe / E1)
print(f"at 0.1 eV, sqrt(E/E1): {x_probe:.3f}")
print(f"at 0.1 eV, film: {np.floor(x_probe)*step*to_nm3:.5f} /eV/nm^3")
print(f"at 0.1 eV, bulk: {bulk_dos(probe)*to_nm3:.5f} /eV/nm^3")
print(f"silicon masses: {m_long} and {m_trans} electron masses")
print(f"silicon film/bulk total at lowest edge: {ratio_si:.4f}")
print(f"barrier: {barrier_ev} eV")
print(f"penetration length per wall: {BOHR_NM/k0:.3f} nm")
print("n, finite-barrier edge (eV), film/bulk with L, with longer L:")
for n in range(1, 5):
    print(f" {n} {finite_edges[n-1]*HARTREE:.4f}"
          f" {overshoot[n-1]:.3f} {repaired[n-1]:.3f}")
print(f"nonparabolicity alpha: {alpha_per_ev} /eV")
print("n, nonparabolic edge (eV), film DOS / parabolic one at its own edge n:")
for n in range(1, 5):
    print(f" {n} {np_edges[n-1]*HARTREE:.4f} {np_factor[n-1]:.3f}")
print("T (K), largest averaged film/bulk on tread 2, at mu (eV):")
for temperature, ratio, mu in thermal:
    print(f" {temperature:.0f} {ratio:.3f} {mu:.4f}")
print(f"kT at 300 K: {const.k*300/const.e:.4f} eV")
print(f"mobility: {mobility_cm2:.0f} cm^2/Vs")
print(f"collision broadening hbar/tau: {broadening_ev:.4f} eV")
print(f"sheet density: {sheet_cm2:.1e} /cm^2")
print(f"relative permittivity: {permittivity}")
print(f"band bending, centre to wall: {bending_ev:.4f} eV")
print(f"satellite valley: {satellite_ev} eV")
print("tests ok")
```

It prints:

```
mass: 0.067 electron masses
thickness: 20.0 nm
step height m/(pi L): 0.01399 /eV/nm^3
same step height: 1.399e-05 /eV/angstrom^3
grid-halving shift of E4: 2.2e-06 eV
n, edge (eV), film below, film above, bulk (/eV/nm^3):
 1 0.0140 0.00000 0.01399 0.01399
 2 0.0561 0.01399 0.02799 0.02799
 3 0.1263 0.02799 0.04198 0.04198
 4 0.2245 0.04198 0.05598 0.05598
n, counted film/bulk just below and just above edge:
 1 0.0000 0.9999
 2 0.5000 1.0004
 3 0.6668 1.0003
 4 0.7500 1.0000
at 0.1 eV, sqrt(E/E1): 2.670
at 0.1 eV, film: 0.02799 /eV/nm^3
at 0.1 eV, bulk: 0.03736 /eV/nm^3
silicon masses: 0.92 and 0.19 electron masses
silicon film/bulk total at lowest edge: 0.3335
barrier: 0.3 eV
penetration length per wall: 1.377 nm
n, finite-barrier edge (eV), film/bulk with L, with longer L:
 1 0.0108 1.139 1.001
 2 0.0431 1.141 1.003
 3 0.0961 1.146 1.008
 4 0.1681 1.156 1.016
nonparabolicity alpha: 0.6 /eV
n, nonparabolic edge (eV), film DOS / parabolic one at its own edge n:
 1 0.0139 1.017
 2 0.0544 1.065
 3 0.1179 1.142
 4 0.2004 1.240
T (K), largest averaged film/bulk on tread 2, at mu (eV):
 4 0.982 0.0579
 77 0.850 0.0709
 300 0.833 0.1263
kT at 300 K: 0.0259 eV
mobility: 8000 cm^2/Vs
collision broadening hbar/tau: 0.0022 eV
sheet density: 1.0e+11 /cm^2
relative permittivity: 13.0
band bending, centre to wall: 0.0049 eV
satellite valley: 0.29 eV
tests ok
```
